**Numerical tests of the SCF commutator and its norms**

The program studies $R=FPS-SPF$, where $S$ is the overlap matrix, $P$ the one-spin density matrix and $F$ the Fock matrix built from $P$. In a six-function model with random integrals and two occupied orbitals, it asserts that finite-difference energy slopes equal $4F_{ai}$, the virtual–occupied elements of $R$ in the orbital basis times four. It also asserts that $R$ vanishes for an aufbau and for a non-aufbau solution, that a solution of $R=0$ is reproduced by diagonalizing $F$, and that a stale $F$ gives a false zero. Two orthogonalizations must give the same norm, and the ratio of raw to orthonormal norm must lie within the bounds set by the overlap eigenvalues. For helium in three s Gaussians, the energy is compared with pyscf at the widest pair spacing, and the raw norm with its closed formula at all three spacings. The output shows that as the pair closes from $\delta=0.1$ to 0.001, the raw norm falls from 0.93 to 0.0094 eV, while the orthonormal norm stays near 20 eV and the energy error near 4.1 eV. A second density with the same raw norm as the last of these has an energy error of only $9.4\times10^{-7}$ eV.

## Numerical verification

```python
"""
Result under test, for a closed shell with real orbitals:
    R = F P S - S P F,  P = C_occ C_occ^T,  F = h + 2 J[P] - K[P]
R vanishes exactly at stationary points of the energy. With X^T S X = 1,
X^T R X is the orbital gradient up to a fixed factor. In the eigenbasis of S
each element of R carries sqrt(s_i s_j), so the raw norm of R suppresses
errors along a direction whose overlap eigenvalue s is small enough to keep
these factors well below 1.
S: overlap, h: one-electron matrix, g: repulsion integrals (pq|rs).
Algebra is in atomic units; printed energies are in eV, exponents in A^-2.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, fsolve
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
mp.mp.dps = 40
norm = np.linalg.norm


def fock(h, g, P):
    coulomb = np.tensordot(g, P, axes=([2, 3], [0, 1]))
    exchange = np.tensordot(g, P, axes=([1, 3], [0, 1]))
    return h + 2 * coulomb - exchange


def energy(h, g, P):
    return np.sum(P * (h + fock(h, g, P)))


def residual(F, P, S):
    return F @ P @ S - S @ P @ F


def projector(C, occupied):
    return C[:, occupied] @ C[:, occupied].T


def solve_scf(h, g, S, occupied, cycles=400):
    C = eigh(h, S)[1]
    for _ in range(cycles):
        C = eigh(fock(h, g, projector(C, occupied)), S)[1]
    return C


# ---------- General model: six functions, two occupied orbitals ----------
rng = np.random.default_rng(7)
n, nocc = 6, 2
occ = list(range(nocc))


def random_symmetric():
    A = rng.normal(size=(n, n))
    return (A + A.T) / 2


mix = np.eye(n) + 0.15 * rng.normal(size=(n, n))
S = mix.T @ mix
h = mix.T @ (np.diag(np.arange(n) - 6.0) + 0.1 * random_symmetric()) @ mix
g = np.zeros((n,) * 4)
for _ in range(4):
    L = mix.T @ (0.1 * random_symmetric()) @ mix
    g += np.einsum("pq,rs->pqrs", L, L)


def rotate(C, kappa):
    K = np.zeros((n, n))
    K[nocc:, :nocc] = kappa
    K[:nocc, nocc:] = -kappa.T
    return C @ expm(K)


# Gradient at a state that is not stationary, by central differences.
A = 0.3 * rng.normal(size=(n, n))
C_trial = eigh(h, S)[1] @ expm(A - A.T)
P_trial = projector(C_trial, occ)
F_trial = fock(h, g, P_trial)
R_trial = residual(F_trial, P_trial, S)
R_mo = C_trial.T @ R_trial @ C_trial
step = 1e-4
slopes = np.zeros((n - nocc, nocc))
for a in range(n - nocc):
    for i in range(nocc):
        kappa = np.zeros_like(slopes)
        kappa[a, i] = step
        e_plus = energy(h, g, projector(rotate(C_trial, kappa), occ))
        e_minus = energy(h, g, projector(rotate(C_trial, -kappa), occ))
        slopes[a, i] = (e_plus - e_minus) / (2 * step)
gradient_error = np.max(np.abs(slopes - 4 * R_mo[nocc:, :nocc]))
assert norm(slopes) > 1e-2
assert gradient_error < 1e-6
assert norm(R_mo[:nocc, :nocc]) < 1e-11
assert norm(R_mo[nocc:, nocc:]) < 1e-11

# Two different orthogonalizations give the same norm; check the bounds.
s_model, U_model = np.linalg.eigh(S)
X_canonical = U_model / np.sqrt(s_model)
X_cholesky = np.linalg.inv(np.linalg.cholesky(S)).T
norm_canonical = norm(X_canonical.T @ R_trial @ X_canonical)
norm_cholesky = norm(X_cholesky.T @ R_trial @ X_cholesky)
assert abs(norm_canonical - norm_cholesky) < 1e-10
assert abs(norm_canonical - norm(slopes) * np.sqrt(2) / 4) < 1e-6
model_ratio = norm(R_trial) / norm_canonical
ratio_low = np.sqrt(s_model[0] * s_model[1])
ratio_high = np.sqrt(s_model[-1] * s_model[-2])
assert ratio_low <= model_ratio <= ratio_high

# Self-consistency makes R vanish, with aufbau filling and without it.
P_ground = projector(solve_scf(h, g, S, occ), occ)
P_upper = projector(solve_scf(h, g, S, [0, 2]), [0, 2])
R_ground = norm(residual(fock(h, g, P_ground), P_ground, S))
R_upper = norm(residual(fock(h, g, P_upper), P_upper, S))
gap_upper = energy(h, g, P_upper) - energy(h, g, P_ground)
assert R_ground < 1e-10 and R_upper < 1e-10
assert gap_upper > 0.1

# Conversely: solve R = 0 as equations, then diagonalize F once.
C_core = eigh(h, S)[1]


def vo_equations(x):
    C = rotate(C_core, x.reshape(n - nocc, nocc))
    P = projector(C, occ)
    R = residual(fock(h, g, P), P, S)
    return (C.T @ R @ C)[nocc:, :nocc].ravel()


root = fsolve(vo_equations, np.zeros((n - nocc) * nocc), xtol=1e-12)
assert norm(vo_equations(root)) < 1e-9
C_root = rotate(C_core, root.reshape(n - nocc, nocc))
P_root = projector(C_root, occ)
C_next = eigh(fock(h, g, P_root), S)[1]
weights = np.sum((C_next.T @ S @ C_root[:, occ]) ** 2, axis=1)
P_next = projector(C_next, np.argsort(weights)[-nocc:])
assert norm(P_next - P_root) < 1e-7

# A Fock matrix and the density obtained by diagonalizing it always commute.
P_new = projector(eigh(F_trial, S)[1], occ)
stale_norm = norm(residual(F_trial, P_new, S))
fresh_norm = norm(residual(fock(h, g, P_new), P_new, S))
assert stale_norm < 1e-11 and fresh_norm > 1e-4


# ---------- Helium with a nearly dependent pair of Gaussians ----------
def helium_integrals(exponents):
    m = len(exponents)
    N = [(2 * a / mp.pi) ** mp.mpf("0.75") for a in exponents]
    S = np.empty((m, m), dtype=object)
    h = np.empty((m, m), dtype=object)
    g = np.empty((m,) * 4, dtype=object)
    for i, a in enumerate(exponents):
        for j, b in enumerate(exponents):
            p = a + b
            S[i, j] = N[i] * N[j] * (mp.pi / p) ** mp.mpf("1.5")
            h[i, j] = S[i, j] * 3 * a * b / p - N[i] * N[j] * 4 * mp.pi / p
            for k, c in enumerate(exponents):
                for l, d in enumerate(exponents):
                    q = c + d
                    g[i, j, k, l] = (N[i] * N[j] * N[k] * N[l] * 2
                                     * mp.pi ** mp.mpf("2.5")
                                     / (p * q * mp.sqrt(p + q)))
    return S, h, g


class Helium:
    """Raw integrals in high precision, orthonormal ones in double."""

    def __init__(self, exponents):
        self.S, self.h, self.g = helium_integrals(exponents)
        m = len(exponents)
        values, vectors = mp.eigsy(mp.matrix(self.S.tolist()))
        roots = np.array([mp.sqrt(values[k]) for k in range(m)], dtype=object)
        self.s = np.array([float(values[k]) for k in range(m)])
        self.X = np.array(vectors.tolist(), dtype=object) / roots
        self.h_orth = (self.X.T @ self.h @ self.X).astype(float)
        t = self.g
        for _ in range(4):
            t = np.tensordot(t, self.X, axes=(0, 0))
        self.g_orth = t.astype(float)

    def optimize(self, allowed):
        h_sub = self.h_orth[np.ix_(allowed, allowed)]
        g_sub = self.g_orth[np.ix_(allowed, allowed, allowed, allowed)]
        C = solve_scf(h_sub, g_sub, np.eye(len(allowed)), [0])
        c = np.zeros(len(self.s))
        c[allowed] = C[:, 0]
        return c

    def energy(self, c):
        return energy(self.h_orth, self.g_orth, np.outer(c, c))

    def orth_residual(self, c):
        P = np.outer(c, c)
        F = fock(self.h_orth, self.g_orth, P)
        return residual(F, P, np.eye(len(c)))

    def raw_residual(self, c):
        C = self.X @ c.astype(object)
        P = np.outer(C, C)
        return residual(fock(self.h, self.g, P), P, self.S).astype(float)


def excluded_state(atom, k):
    """Optimize without overlap eigenvector k, examine in the full basis."""
    allowed = [j for j in range(3) if j != k]
    c = atom.optimize(allowed)
    R = atom.orth_residual(c)
    assert norm(R[np.ix_(allowed, allowed)]) < 1e-10
    force = R[k] @ c
    raw = norm(atom.raw_residual(c))
    length_Sc = np.sqrt(np.sum(atom.s * c ** 2))
    predicted = np.sqrt(2 * atom.s[k]) * abs(force) * length_Sc
    assert abs(raw / predicted - 1) < 1e-7
    v = np.eye(3)[k]
    t = 1e-4
    slope = (atom.energy(np.cos(t) * c + np.sin(t) * v)
             - atom.energy(np.cos(t) * c - np.sin(t) * v)) / (2 * t)
    assert abs(slope - 4 * force) < 1e-5
    return dict(c=c, force=abs(force), slope=abs(slope), orth=norm(R),
                raw=raw, length=length_Sc, energy=atom.energy(c))


pair_center, single = 3.0, 12.0
deltas = [0.1, 0.01, 0.001]
atoms, full_states, hidden = [], [], []
for delta in deltas:
    center = mp.mpf(pair_center * BOHR ** 2)
    half = mp.mpf(str(delta)) / 2
    exponents = [center * (1 - half), center * (1 + half),
                 mp.mpf(single * BOHR ** 2)]
    atom = Helium(exponents)
    c_full = atom.optimize([0, 1, 2])
    assert norm(atom.orth_residual(c_full)) < 1e-10
    assert norm(atom.raw_residual(c_full)) < 1e-10
    state = excluded_state(atom, 0)
    state["error"] = state["energy"] - atom.energy(c_full)
    assert state["error"] > 0
    atoms.append(atom)
    full_states.append(c_full)
    hidden.append(state)
    if delta == deltas[0]:
        shells = [[0, [float(a), 1.0]] for a in exponents]
        mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
        mf = scf.RHF(mol)
        mf.init_guess = "1e"
        mf.conv_tol = 1e-12
        e_pyscf = mf.kernel()
        assert mf.converged
        assert abs(e_pyscf - atom.energy(c_full)) < 1e-8

# As the pair closes, the gradient and energy error stay, the raw norm fades.
assert abs(hidden[2]["orth"] / hidden[1]["orth"] - 1) < 0.05
assert abs(hidden[2]["error"] / hidden[1]["error"] - 1) < 0.05
assert abs(hidden[2]["raw"] / hidden[1]["raw"] / 0.1 - 1) < 0.05

# Compare with a visible error, then with one of equal raw norm.
atom, c_full, bad = atoms[2], full_states[2], hidden[2]
visible = excluded_state(atom, 1)
visible["error"] = visible["energy"] - atom.energy(c_full)
c_visible = visible["c"] * np.sign(visible["c"] @ c_full)


def between(t):
    c = c_full + t * (c_visible - c_full)
    return c / norm(c)


t_match = brentq(lambda t: norm(atom.raw_residual(between(t))) - bad["raw"],
                 0.0, 1.0)
c_match = between(t_match)
match_raw = norm(atom.raw_residual(c_match))
match_orth = norm(atom.orth_residual(c_match))
match_error = atom.energy(c_match) - atom.energy(c_full)
assert abs(match_raw / bad["raw"] - 1) < 1e-6
assert 0 < match_error < 0.01 * bad["error"]

# ---------- Output ----------
print("MODEL: 6 functions, 2 occupied orbitals")
print(f"largest gradient mismatch: {gradient_error * EV:.1e} eV")
print(f"norm of gradient 4F_ai: {norm(slopes) * EV:.4f} eV")
print(f"raw/orthonormal norm ratio: {model_ratio:.4f}")
print(f"bounds on ratio: {ratio_low:.4f} to {ratio_high:.4f}")
print(f"raw norm, aufbau solution: {R_ground * EV:.1e} eV")
print(f"raw norm, non-aufbau solution: {R_upper * EV:.1e} eV")
print(f"non-aufbau energy above aufbau: {gap_upper * EV:.4f} eV")
print(f"raw norm with stale F: {stale_norm * EV:.1e} eV")
print(f"raw norm with rebuilt F: {fresh_norm * EV:.4f} eV")
print("HELIUM: three s Gaussians, restricted Hartree-Fock")
print(f"pair center, single exponent: {pair_center}, {single} A^-2")
print(f"pyscf energy at delta=0.1: {e_pyscf * EV:.6f} eV")
for delta, at, cf, st in zip(deltas, atoms, full_states, hidden):
    print(f"delta = {delta} (smallest-s direction excluded)")
    print(f"  pair overlap: {float(at.S[0, 1]):.10f}")
    print("  overlap eigenvalues: " + ", ".join(f"{x:.4e}" for x in at.s))
    print(f"  full-basis energy: {at.energy(cf) * EV:.6f} eV")
    print(f"  energy error: {st['error'] * EV:.6f} eV")
    print(f"  orthonormal norm: {st['orth'] * EV:.6f} eV")
    print(f"  raw norm: {st['raw'] * EV:.6e} eV")
print("DETAILS at delta = 0.001")
print(f"hidden state |F_ai|: {bad['force'] * EV:.6f} eV")
print(f"hidden state |dE/dtheta|: {bad['slope'] * EV:.6f} eV/rad")
print(f"hidden state |Sc|: {bad['length']:.6f}")
print(f"hidden raw/orthonormal: {bad['raw'] / bad['orth']:.4e}")
print("middle-s direction excluded instead:")
print(f"  energy error: {visible['error'] * EV:.6f} eV")
print(f"  orthonormal norm: {visible['orth'] * EV:.6f} eV")
print(f"  raw norm: {visible['raw'] * EV:.6f} eV")
print(f"  raw/orthonormal: {visible['raw'] / visible['orth']:.4f}")
print("density with the hidden state's raw norm:")
print(f"  fraction of path to middle-s state: {t_match:.4e}")
print(f"  raw norm: {match_raw * EV:.6e} eV")
print(f"  orthonormal norm: {match_orth * EV:.4e} eV")
print(f"  energy error: {match_error * EV:.4e} eV")
print("every check passed")
```

Printed output:

```
MODEL: 6 functions, 2 occupied orbitals
largest gradient mismatch: 8.8e-07 eV
norm of gradient 4F_ai: 191.6307 eV
raw/orthonormal norm ratio: 0.9925
bounds on ratio: 0.4262 to 1.8590
raw norm, aufbau solution: 1.0e-13 eV
raw norm, non-aufbau solution: 7.3e-14 eV
non-aufbau energy above aufbau: 60.2355 eV
raw norm with stale F: 1.3e-13 eV
raw norm with rebuilt F: 2.8550 eV
HELIUM: three s Gaussians, restricted Hartree-Fock
pair center, single exponent: 3.0, 12.0 A^-2
pyscf energy at delta=0.1: -73.621763 eV
delta = 0.1 (smallest-s direction excluded)
  pair overlap: 0.9981244135
  overlap eigenvalues: 8.1013e-04, 3.7232e-01, 2.6269e+00
  full-basis energy: -73.621763 eV
  energy error: 4.079932 eV
  orthonormal norm: 20.231147 eV
  raw norm: 9.316962e-01 eV
delta = 0.01 (smallest-s direction excluded)
  pair overlap: 0.9999812499
  overlap eigenvalues: 8.1268e-06, 3.7129e-01, 2.6287e+00
  full-basis energy: -73.602792 eV
  energy error: 4.103041 eV
  orthonormal norm: 20.265928 eV
  raw norm: 9.351367e-02 eV
delta = 0.001 (smallest-s direction excluded)
  pair overlap: 0.9999998125
  overlap eigenvalues: 8.1270e-08, 3.7128e-01, 2.6287e+00
  full-basis energy: -73.602601 eV
  energy error: 4.103271 eV
  orthonormal norm: 20.266273 eV
  raw norm: 9.351710e-03 eV
DETAILS at delta = 0.001
hidden state |F_ai|: 14.330419 eV
hidden state |dE/dtheta|: 57.321676 eV/rad
hidden state |Sc|: 1.618642
hidden raw/orthonormal: 4.6144e-04
middle-s direction excluded instead:
  energy error: 3.623254 eV
  orthonormal norm: 18.681538 eV
  raw norm: 18.405577 eV
  raw/orthonormal: 0.9852
density with the hidden state's raw norm:
  fraction of path to middle-s state: 5.0726e-04
  raw norm: 9.351710e-03 eV
  orthonormal norm: 9.5609e-03 eV
  energy error: 9.3703e-07 eV
every check passed
```
